# Escape from a zero-range trap to a planar metal

Suppose that the escape rate of electrons from oxide traps is measured against the distance $d$ to a metal gate, and that the data are read as a pure exponential $e^{-2\kappa d}$. For the trap treated below, at 2 nm, this gives $\kappa=3.05$ nm$^{-1}$ where the true value is 2.81 nm$^{-1}$. If the trap depth is known, the inferred tunnelling mass is 0.237 electron masses instead of 0.200. If instead the correct $\kappa$ is put into the rate formula of a one-dimensional trap, the rate comes out too large by a factor of 11. Both errors have the same origin: a point trap spreads its wave over transverse directions, and this puts a factor $1/d$ in front of the exponential. These numbers are for a flat barrier. The image force and frozen lattice polarization expected in a polar oxide weaken the power of $d$; with the rough values used below, the fit then gives about 2.90 nm$^{-1}$ and a mass of about 0.21.

## Setting and conventions

The trap is at the origin, in an insulator of effective mass $m$. A metal of mass $M$ fills $z>d$. I set $\hbar=1$ and measure energy from the insulator band edge. The trap level is $E=-\kappa^2/2m$, and the bottom of the metal band is at $-U$. The barrier is flat, the interface is sharp and smooth, the trap core is neutral when the electron has left, and the metal states at energy $E$ are empty. The wave function and its normal derivative divided by the mass are continuous at the interface.

A decaying state has a complex energy. Since $|e^{-iEt}|^2=e^{2\,\mathrm{Im}E\,t}$, the decay rate of the probability is $\Gamma=-2\,\mathrm{Im}E$. With $E=-\kappa^2/2m$ and a small imaginary part of $\kappa$,

$$\Gamma=\frac{2}{m}\,\mathrm{Re}\,\kappa\;\mathrm{Im}\,\kappa. \qquad (1)$$

## First case: one dimension

Let an evanescent wave of unit amplitude reach the interface. With $y=z-d$, the wave is $e^{-\kappa y}+re^{\kappa y}$ in the insulator and $te^{iKy}$ in the metal, where $K^2=2M(U+E)$. The sign of $iK$ selects the outgoing wave. Continuity gives

$$1+r=t,\qquad \frac{\kappa}{m}(r-1)=\frac{iK}{M}t .$$

Inserting the first equation in the second and collecting $r$,

$$r=\frac{a+ib}{a-ib}=\frac{(a+ib)^2}{a^2+b^2},\qquad a=\frac{\kappa}{m},\quad b=\frac{K}{M}. \qquad (2)$$

Thus $|r|=1$, yet current flows. For evanescent waves the current comes from the interference of the two exponentials. At $y=0$,

$$\frac1m\mathrm{Im}(\psi^*\psi')=\frac{\kappa}{m}\mathrm{Im}\big[(1+r^*)(r-1)\big]=\frac{2\kappa}{m}\mathrm{Im}\,r,$$

because $(1+r^*)(r-1)=r-r^*+|r|^2-1$. The important quantity is therefore

$$\tau=\mathrm{Im}\,r=\frac{2ab}{a^2+b^2}. \qquad (3)$$

It equals 1 when the two velocities $a$ and $b$ agree, and it goes to zero when either is much larger than the other.

Now let a potential $-\alpha\delta(z)$ bind the electron. Without the metal the state is $e^{-\kappa_0|z|}$ with $\kappa_0=m\alpha$. With the metal, put $\eta=re^{-2\kappa d}$. Between trap and metal the wave is $e^{-\kappa z}+\eta e^{\kappa z}$; to the left of the trap it is $(1+\eta)e^{\kappa z}$. The jump of the derivative at the origin must equal $-2\kappa_0\psi(0)$:

$$-\kappa+\kappa\eta-\kappa(1+\eta)=-2\kappa_0(1+\eta)
\quad\Rightarrow\quad \kappa=\kappa_0\left(1+re^{-2\kappa d}\right).$$

To first order in the exponential, $\mathrm{Im}\,\kappa=\kappa_0\tau e^{-2\kappa_0d}$. Equation (1) then gives, with the subscript on $\kappa_0$ dropped,

$$\Gamma_1=\frac{2\kappa^2}{m}\,\tau\,e^{-2\kappa d}. \qquad (4)$$

There is no power of $d$. As a test, I solved the four matching conditions numerically for the complex energy, with $\kappa=1$, $K=1.5$, $m=1$, $M=2$ in atomic units. At $d=5$ bohr the resulting rate is 0.9998 times formula (4).

## Second case: the isolated point trap

In three dimensions the bound state outside a zero-range well is

$$\psi_0=\sqrt{\frac{\kappa}{2\pi}}\,\frac{e^{-\kappa r}}{r}. \qquad (5)$$

The norm is right because $4\pi\int_0^\infty e^{-2\kappa r}dr=2\pi/\kappa$. Near the origin $e^{-\kappa r}/r=1/r-\kappa+\dots$. The well is thus represented by a boundary condition: every wave function must behave as $1/r-\kappa_0$ there, up to a common factor, with $\kappa_0$ a fixed property of the trap.

Before adding the metal, it is useful to ask how much probability density lies on the plane $z=d$. With $r^2=\rho^2+d^2$ one has $\rho\,d\rho=r\,dr$, so

$$\int|\psi_0|^2d^2\rho=\kappa\int_d^\infty\frac{e^{-2\kappa r}}{r}\,dr\;\to\;\frac{e^{-2\kappa d}}{2d}\qquad(\kappa d\gg1). \qquad (6)$$

The one-dimensional state $\sqrt\kappa e^{-\kappa|z|}$ has density $\kappa e^{-2\kappa d}$ there. The ratio is $1/(2\kappa d)$.

The geometry explains it. Near the axis $r\simeq d+\rho^2/2d$, so the density is proportional to $d^{-2}e^{-2\kappa d}e^{-\kappa\rho^2/d}$. The density on the axis falls as $1/d^2$ beside the exponential, while the area of the spot grows as $\pi d/\kappa$. Their product falls as $1/d$. What remains is to find how the metal accepts this spread-out wave.

## Transverse momentum

The function $G=e^{-\kappa r}/r$ obeys $(-\nabla^2+\kappa^2)G=4\pi\delta^3(\mathbf r)$. Its Fourier component $g$ at transverse momentum $\mathbf q$ therefore satisfies

$$\left(-\frac{d^2}{dz^2}+p^2\right)g=4\pi\delta(z),\qquad p^2=\kappa^2+q^2 .$$

The decaying solution is $g=Ae^{-p|z|}$. Its derivative jumps by $-2pA$, which must equal $-4\pi$. Hence $A=2\pi/p$ and

$$\frac{e^{-\kappa r}}{r}=\int\frac{d^2q}{(2\pi)^2}\,e^{i\mathbf q\cdot\boldsymbol\rho}\,\frac{2\pi}{p}\,e^{-p|z|}. \qquad (7)$$

A smooth plane interface conserves $\mathbf q$. In the metal, $E=-U+(k^2+q^2)/2M$, so the normal wave number is $k=\sqrt{K^2-q^2}$. Each component repeats the one-dimensional reflection problem with $\kappa\to p$ and $K\to k$:

$$r(p)=\frac{p/m+ik/M}{p/m-ik/M}.$$

For $q>K$, $k$ is positive imaginary. Then $r(p)$ is real and the component carries no current away.

The component travels to the metal and back, which gives the factor $e^{-2pd}$. The reflected wave at the trap is

$$R=\int\frac{d^2q}{(2\pi)^2}\frac{2\pi}{p}\,r(p)e^{-2pd}
=\int_0^\infty\frac{q\,dq}{p}\,r(p)e^{-2pd}
=\int_\kappa^\infty dp\;r(p)\,e^{-2pd}. \qquad (8)$$

The last step uses $q\,dq=p\,dp$ at fixed $\kappa$; the factor $1/p$ cancels.

Near the trap the total wave is now $1/r-\kappa+R$. The boundary condition requires

$$\kappa-R(\kappa)=\kappa_0. \qquad (9)$$

To first order $\mathrm{Im}\,\kappa=\mathrm{Im}\,R$, taken at the real energy of the isolated trap. With (1),

$$\Gamma=\frac{2\kappa}{m}\int_\kappa^{\sqrt{\kappa^2+K^2}}dp\;f(p)\,e^{-2pd},\qquad
f(p)=\frac{2(p/m)(k/M)}{(p/m)^2+(k/M)^2}. \qquad (10)$$

**The same rate from the current.** The transmitted amplitude of a component is $t=1+r=2(p/m)/(p/m-ik/M)$. It follows that

$$|t|^2\frac kM=\frac{4(p/m)^2(k/M)}{(p/m)^2+(k/M)^2}=\frac{2p}{m}f(p).$$

The normalized state (5) has incident components $\sqrt{\kappa/2\pi}\,(2\pi/p)e^{-pd}$. Summing the current over transverse momentum,

$$\Gamma=\int\frac{d^2q}{(2\pi)^2}\,\frac{2\pi\kappa}{p^2}e^{-2pd}\,\frac{2p}{m}f(p)=\frac{2\kappa}{m}\int\frac{q\,dq}{p}f(p)e^{-2pd},$$

which is (10) again. The imaginary part of the energy and the current into the metal agree, including the factor of two.

**Tests of this stage.** The wave equation was solved on a cylindrical grid in $\rho$ and $z$ with absorbing outer layers, without the expansion (7). The parameters were those of the one-dimensional test, with $d=1.08$ bohr. The grid gave $R=0.03167+0.03325i$ bohr$^{-1}$; integral (8) gives $0.03168+0.03318i$. The current through the interface gave a rate of 0.06658 atomic units, against 0.06637 from (10). At such a short distance this checks the integral over transverse momentum, not yet its large-distance form.

The first-order step from (9) to (10) can also be checked. The next order multiplies $R$ by $1+dR/d\kappa$. The derivative acts mainly on the exponential and is about $-2dR$, which is of order $e^{-2\kappa d}$ because $R$ is of order $e^{-2\kappa d}/2d$. Solving (9) for the complex $\kappa$ gives rates that differ from (10) by $-1.7\times10^{-3}$ at $d=3$ bohr and $-2.9\times10^{-5}$ at 5 bohr, relative to (10). The exponentials are $2.5\times10^{-3}$ and $4.5\times10^{-5}$.

## The large-distance law

Substitute $p=\kappa+y/2d$ in (10):

$$\Gamma=\frac{\kappa}{m}\frac{e^{-2\kappa d}}{d}\int_0^{Y}e^{-y}f\!\left(\kappa+\frac{y}{2d}\right)dy,\qquad Y=2d\left(\sqrt{\kappa^2+K^2}-\kappa\right).$$

The integrand is cut off at $y$ of order one. For large $d$ the upper limit can be moved to infinity and $f$ replaced by its value at $p=\kappa$, which is $\tau$. Since $\int_0^\infty e^{-y}dy=1$,

$$\boxed{\;\Gamma\simeq\frac{\kappa}{m}\,\tau\,\frac{e^{-2\kappa d}}{d}\;} \qquad (11)$$

Division by (4) gives $\Gamma/\Gamma_1=1/(2\kappa d)$, the ratio already found from the density on the plane. At leading order the metal treats the incoming bundle as if it all arrived at normal incidence.

The next term shows when this is justified. Write $f=2x/(1+x^2)$ with $x=(p/m)/(k/M)$. Then

$$\frac{d\ln f}{d\ln x}=1-\frac{2x^2}{1+x^2}=\frac{1-x^2}{1+x^2},\qquad
\frac{d\ln x}{dp}=\frac1p+\frac{p}{k^2},$$

where the second relation uses $dk/dp=-p/k$. Because $\int_0^\infty ye^{-y}dy=1$, the linear term of $f$ multiplies (11) by $1+c/d$ with

$$c=\frac12\,\frac{1-x^2}{1+x^2}\left(\frac1\kappa+\frac{\kappa}{K^2}\right),\qquad x=\frac{\kappa/m}{K/M}. \qquad (12)$$

For the test parameters $x=4/3$ and $c=-0.202$ bohr. The deviation of integral (10) from (11) at $d=200$ bohr, taken as a fraction of (11) and multiplied by $d$, is $-0.204$ bohr; this number still contains the next term of the series. Between 100 and 200 bohr the rate without its exponential varies as $d^{-0.9985}$. The small departure from $-1$ is what (12) predicts: $-c/(200\ln2)=+0.0015$.

## Two more limits

**A metal band that barely reaches the trap level.** The bundle has transverse weight $e^{-q^2d/\kappa}$, since $p\simeq\kappa+q^2/2\kappa$. Its mean $q^2$ is $\kappa/d$. Law (11) needs $K^2\gg\kappa/d$, so that the metal has outgoing states for the whole bundle. In the opposite case, $K^2\ll\kappa/d$ with $K/M\ll\kappa/m$ as well, the metal cuts the integral at $q=K$. There $f\simeq2mk/(M\kappa)$ and the weight is nearly constant:

$$\Gamma\simeq\frac{2\kappa}{m}\,\frac{e^{-2\kappa d}}{\kappa}\,\frac{2m}{M\kappa}\int_0^Kq\sqrt{K^2-q^2}\,dq=\frac{4K^3}{3M\kappa}\,e^{-2\kappa d}.$$

The factor $1/d$ has disappeared. It returns gradually: the local power of $d$ is about $-1/3$ at $d=\kappa/K^2$ and comes close to $-1$ only at many times that distance.

**A line instead of a point.** For a straight zero-range line parallel to the metal, with no momentum along the line, there is one transverse direction to integrate over. The Gaussian weight then gives $\int dq\,e^{-q^2d/\kappa}=\sqrt{\pi\kappa/d}$, and the rate varies as $e^{-2\kappa d}/\sqrt d$. A uniform attractive sheet has no such integral and returns the one-dimensional law (4). Each transverse direction in which the trap is localized costs a factor $d^{-1/2}$.

## Numbers for a high-k gate stack

Take an electron trap 1.5 eV below the conduction band of HfO$_2$, at 2 nm from a TiN gate. The oxide mass is 0.2 and the metal mass 1 in electron masses. The Fermi level lies 2.0 eV below the oxide band edge and the metal band bottom 6.0 eV lower. These are rough values, and a single parabolic band is a crude picture of TiN.

The decay constant is $\kappa=\sqrt{2mW}/\hbar=2.806$ nm$^{-1}$ for depth $W=1.5$ eV. The kinetic energy in the metal is $2.0+6.0-1.5=6.5$ eV, so $K=13.06$ nm$^{-1}$. In units of $\hbar/m_e$ the velocities are $a=2.806/0.2=14.03$ nm$^{-1}$ and $b=13.06$ nm$^{-1}$. They nearly match, and $\tau=0.997$. With $\hbar\kappa/m=1.624\times10^6$ m/s and $e^{-2\kappa d}=1.335\times10^{-5}$,

$$\Gamma\simeq\frac{1.624\times10^6\times0.997\times1.335\times10^{-5}}{2\times10^{-9}}\ \mathrm{s^{-1}}=1.08\times10^{10}\ \mathrm{s^{-1}}.$$

Integral (10) gives $1.07\times10^{10}$ s$^{-1}$, a lifetime of 94 ps. The pole of (9) agrees with the integral to the printed digits.

Formula (11) is high by 1.3% at 2 nm, but (12) accounts for half of that: $x=1.074$ gives $c/d=-0.007$. The reason is the velocity match. Near the maximum of $f$ the slope is small, and the quadratic term $f''/(4fd^2)$ counts as much. At the maximum $f''/f=-(1/\kappa+\kappa/K^2)^2$, which makes this term about $-0.009$. The two terms add to $-0.015$ or so; higher terms bring the sum back to the $-0.013$ of the integral.

Between 2 and 3 nm the rate falls from $1.08\times10^{10}$ to $2.63\times10^7$ s$^{-1}$ in the leading formula. The exponential contributes a factor $e^{-5.612}=3.65\times10^{-3}$ and the prefactor $2/3$. The logarithmic slope shows how the prefactor misleads a fit: from (11), $-\tfrac12\,d\ln\Gamma/dd=\kappa+1/2d=3.06$ nm$^{-1}$, and the integral gives 3.05. At fixed depth the inferred mass scales as the square, $0.2\,(3.052/2.806)^2=0.237$.

The root-mean-square radius of the spot on the interface is 0.85 nm, against $\sqrt{d/\kappa}=0.84$ nm. The mean $q^2$ of the escaping electrons is 1.50 nm$^{-2}$, against $\kappa/d=1.40$ nm$^{-2}$. Both are far below $K^2=171$ nm$^{-2}$, so the condition on the metal band is well met.

## Where Coulomb forces change the power

An electron at distance $x$ from the metal feels its image potential $-C/4x$, with $C=e^2/4\pi\varepsilon_0\varepsilon$. The trap level is itself shifted by $-C/4d$. The barrier above the level is $W+C/4d-C/4x$, and away from the metal surface its decay constant is

$$\kappa(x)\simeq\kappa+\frac m\kappa\left(\frac{C}{4d}-\frac{C}{4x}\right).$$

The logarithm of the rate changes by

$$2\int(\kappa-\kappa(x))\,dx=\frac{mC}{2\kappa}\left(\int^{d}\frac{dx}{x}-1\right)=\nu\ln d+\text{const},\qquad \nu=\frac{mC}{2\hbar^2\kappa},$$

with $\hbar$ restored in $\nu$. The region close to the metal, where the expansion fails, contributes a constant at large $d$. The rate therefore varies as $d^{-1+\nu}e^{-2\kappa d}$. The electron crosses in about $dm/\hbar\kappa=1.2$ fs, too fast for the lattice to follow, so I use a rough high-frequency constant $\varepsilon=4.5$. This gives $\nu=0.15$ and, for a neutral core in an unpolarized lattice, a power of $-0.85$.

If the empty trap has charge $+1$, the core attraction $-C/(d-x)$ adds $(2mC/\hbar^2\kappa)\ln d=4\nu\ln d$. The image of the core and its shift of the level add constants. The power becomes $-1+5\nu=-0.25$. Numerical barrier integrals between 1000 and 2000 nm, at fixed $\kappa$, give added powers of 0.1497 and 0.7483, equal to $\nu$ and $5\nu$ to the printed digits. In a polar oxide a neutral core is not enough to remove this attraction. A trap that is neutral when empty was negative when filled, and the lattice polarized around it has no time to relax while the electron crosses. The frozen polarization attracts the electron like a core of charge $1-\varepsilon/\varepsilon_s$, where $\varepsilon_s$ is the static dielectric constant. With a rough $\varepsilon_s=20$ this charge is 0.775, the added power is $(1+4\times0.775)\nu=0.61$, and the total power is $-0.39$. The pure $1/d$ law thus belongs to a neutral core, a barrier without image force and a lattice without frozen polarization.

## Beside the real stack

For the same trap at 2 nm, the following estimates change one thing at a time. Apart from the finite range and the frozen polarization, the first number given for each counts only the change of the exponent; the prefactor changes as well.

- The image force multiplies the rate by 2.1 in a barrier integral; the wave equation gives 1.8 to 2.3 as the image potential is cut off at 2 to 8 eV below the oxide band edge. If the frozen polarization around a trap that was negative when filled is added, the wave equation along the axis, with the trap state normalized, gives a factor of 4 to 5.5 for static dielectric constants between 16 and 22 and the same range of cutoffs. A barrier integral would give 16 to 19, but it fails near the trap, where the Coulomb attraction is singular.
- A field of 1 MV/cm multiplies it by 1.5 (1.4 from the wave equation) if it pushes the electron toward the metal, and by 0.7 if it pushes it away.
- Two-band dispersion in a gap of 5.8 eV lowers $\kappa$ to 2.42 nm$^{-1}$ and multiplies the rate by 4.8.
- A mass 20% larger, at fixed depth, multiplies the exponential by 0.34 and the rate, with its prefactor, by 0.32.
- An effective range of 0.1 nm raises the outer density by $1/(1-0.1\kappa)=1.4$.

The absolute rate is thus uncertain by at least an order of magnitude, even within elastic tunnelling.

The assumption most at risk in HfO$_2$ is the rigid lattice. If relaxation raises the depth seen by the electron by 0.3 eV, the exponential falls to 0.34 of its value. The trap level is 0.5 eV above the Fermi level, where the metal occupation at 400 K is $5\times10^{-7}$. A relaxation energy of 0.5 eV or more, which is plausible for oxygen vacancies, brings the most probable final state down to the Fermi level or to filled metal levels below it. Escape then relies on transitions that leave less energy in the lattice or take heat from it, and (11) no longer gives its rate. Direct thermal emission over the 1.5 eV barrier does not compete here: with an assumed attempt rate of $10^{13}$ s$^{-1}$ it gives about $10^{-6}$ s$^{-1}$ at 400 K.

A fit of trap distances should therefore include the $1/d$ when the attractions of the core, the image and the frozen lattice polarization are all weak, and a modified power otherwise. In a polar oxide such as HfO$_2$ the modified power is the one to expect, even for traps that are neutral after emission. Apart from the estimates for the frozen polarization, the two further limits and the wave-equation values quoted beside the barrier estimates, the values are in the numerical output below.

## Computed results

```
TESTS (atomic units: kappa=1, K=1.5, m=1, M=2)
grid distance d = 1.08 bohr
reflected wave, grid     = 0.03167+0.03325j 1/bohr
reflected wave, integral = 0.03168+0.03318j 1/bohr
rate from grid current = 0.06658, from integral = 0.06637 a.u.
pole/first order - 1: d=3: -1.69e-03, d=5: -2.87e-05
power of d between 100 and 200 bohr = -0.9985
correction c: numeric -0.2044, formula -0.2022 bohr
1D trap, matching/formula at d=5 bohr = 0.99983
EXAMPLE (rough HfO2/TiN values)
trap depth 1.5 eV, oxide mass 0.2, metal mass 1.0, d = 2.0 nm
Fermi level 2.0 eV below oxide edge, metal band bottom 6.0 eV lower
kappa = 2.8061 1/nm, K = 13.062 1/nm, 2 kappa d = 11.224
kinetic energy in metal = 6.50 eV, tau = 0.9974
kappa/m as a speed = 1.624e+06 m/s
exp(-2 kappa d) = 1.335e-05
rate: leading 1.0811e+10, integral 1.0672e+10, pole 1.0672e+10 1/s
lifetime (integral) = 93.70 ps, width = 7.025e-06 eV
3D/1D rate: integral 0.0879, 1/(2 kappa d) = 0.0891
d = 1 nm: leading 5.919e+12 1/s, integral 5.723e+12 1/s, ratio 0.9670
d = 2 nm: leading 1.081e+10 1/s, integral 1.067e+10 1/s, ratio 0.9872
d = 3 nm: leading 2.633e+07 1/s, integral 2.613e+07 1/s, ratio 0.9926
d = 4 nm: leading 7.214e+04 1/s, integral 7.177e+04 1/s, ratio 0.9949
mean q^2 = 1.498, kappa/d = 1.403, K^2 = 170.6 1/nm^2
mean transverse energy (oxide mass) = 0.285 eV
rms spot radius = 0.847 nm, sqrt(d/kappa) = 0.844 nm
kappa read from a pure exponential = 3.0516 1/nm, mass 0.2365
NEGLECTED EFFECTS (factors on the rate at d = 2 nm, exponent only)
dielectric constant 4.5; crossing time d m/kappa = 1.23 fs
image force: factor 2.10; added power of d: numeric 0.1497, formula 0.1497
image + core charge +1: added power numeric 0.7483, formula 0.7483
field 1 MV/cm: factor 1.47 toward metal, 0.69 away
two-band dispersion, gap 5.8 eV: kappa 2.416 1/nm, factor 4.76
depth raised by lattice relaxation 0.3 eV: factor 0.343
normal mass 20% larger: factor 0.343
effective range 0.1 nm: factor 1.39
trap above Fermi level by 0.50 eV; metal occupation at 400 K = 5.0e-07
thermal emission, attempt 1e+13 1/s, 400 K: 1.3e-06 1/s
```
